# Upward curl of a released cantilever does not prove tensile mean stress: verification in Python

```python
"""Release of a single-material film as a cantilever.

Result under test: if the film has uniform modulus and equal-biaxial stress
sigma(z) before release, then
    length strain = -mean(sigma) / M,
    curvature     = 12 * integral(sigma * z dz) / (M * h**3).
M = E/(1-nu): biaxial modulus; h: thickness; z: height from the mid-plane.
Tension is positive. Positive curvature bends the free end upward.
Internal units: micrometre and MPa, unless a name says otherwise.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

# Round parameters in the rough range of a polysilicon microcantilever.
youngs = 160e3
poisson = 0.22
thickness = 2.0
length = 200.0
width = 20.0
bulk_stress = -20.0
interface_extra = -40.0
decay_length = 0.3
wafer_thickness = 525.0
wafer_biaxial = 180e3
support_youngs = 70e3
biaxial = youngs / (1 - poisson)


def film_stress(z):
    """Stress before release; the lower face is at z = -thickness/2."""
    return bulk_stress + interface_extra * np.exp(
        -(z + thickness / 2) / decay_length)


def gauss(low, high, count=32):
    points, weights = np.polynomial.legendre.leggauss(count)
    return (low + high) / 2 + (high - low) / 2 * points, (high - low) / 2 * weights


def free_plate(layers):
    """Force and moment balance of a layered plate: (strain at z=0, curvature).

    Each layer is (bottom, top, stress function, biaxial-modulus function).
    """
    s0 = s1 = s2 = force = moment = 0.0
    for bottom, top, stress, modulus in layers:
        z, w = gauss(bottom, top)
        stiffness = modulus(z) * w
        s0 += stiffness.sum()
        s1 += (stiffness * z).sum()
        s2 += (stiffness * z**2).sum()
        force += (stress(z) * w).sum()
        moment += (stress(z) * z * w).sum()
    return np.linalg.solve([[s0, -s1], [s1, -s2]], [-force, -moment])


def constant(value):
    return lambda z: value + 0 * z


# Closed forms for the mean and first moment of the chosen stress profile.
tail = np.exp(-thickness / decay_length)
mean_stress = bulk_stress + interface_extra * decay_length * (1 - tail) / thickness
first_moment = interface_extra * (
    decay_length**2 * (1 - tail) - decay_length * thickness * (1 + tail) / 2)
half = thickness / 2
assert np.isclose(mean_stress, quad(film_stress, -half, half)[0] / thickness,
                  rtol=1e-9)
assert np.isclose(first_moment, quad(lambda z: z * film_stress(z), -half, half)[0],
                  rtol=1e-9)
strain = -mean_stress / biaxial
curvature = 12 * first_moment / (biaxial * thickness**3)


# Elastic energy of a plate that may stretch and bend in both directions.
plane_stiffness = youngs / (1 - poisson**2) * np.array([[1, poisson], [poisson, 1]])
hessian = np.zeros((4, 4))
gradient = np.zeros(4)
for z, w in zip(*gauss(-half, half)):
    modes = np.array([[1, 0, -z, 0], [0, 1, 0, -z]])
    hessian += w * modes.T @ plane_stiffness @ modes
    gradient += w * modes.T @ np.full(2, film_stress(z))
plate = np.linalg.solve(hessian, -gradient)
assert np.allclose(plate[:2], strain, rtol=1e-8)
assert np.allclose(plate[2:], curvature, rtol=1e-8)
flat_width = np.linalg.solve(hessian[:3, :3], -gradient[:3])
assert np.isclose(flat_width[2], (1 + poisson) * curvature, rtol=1e-8)


def anchored_film(stress_functions, width_held, per_thickness):
    """Two-dimensional elasticity of film, anchor and substrate.

    Nine-node square elements; returns (stretch, curvature, root slope)
    for every stress function, fitted on the free part away from its ends.
    """
    n = per_thickness
    size = thickness / n
    nx, nz = 20 * n, 7 * n
    column, row = np.meshgrid(np.arange(nx), np.arange(nz), indexing="ij")
    film = row >= 6 * n
    support = (row >= 5 * n) & (row < 6 * n) & (column < 8 * n)
    active = film | support | (row < 5 * n)
    scale = np.where(support, support_youngs / youngs, 1.0)[active]
    column, row = column[active], row[active]

    lam = youngs * poisson / ((1 + poisson) * (1 - 2 * poisson))
    mu = youngs / (2 * (1 + poisson))
    elastic = np.array([[lam + 2 * mu, lam, 0], [lam, lam + 2 * mu, 0], [0, 0, mu]])
    initial = np.array([1.0, 0.0, 0.0])
    if not width_held:  # eliminate the width strain by zero width stress
        elastic[:2, :2] -= lam**2 / (lam + 2 * mu)
        initial[:2] -= lam / (lam + 2 * mu)

    def shape(t):
        return np.array([t * (t - 1) / 2, 1 - t * t, t * (t + 1) / 2])

    def slope(t):
        return np.array([t - 0.5, -2 * t, t + 0.5])

    points, weights = np.polynomial.legendre.leggauss(3)
    element = np.zeros((18, 18))
    samples = []
    for s, ws in zip(points, weights):
        for t, wt in zip(points, weights):
            dx = np.outer(slope(s), shape(t)).ravel() * 2 / size
            dz = np.outer(shape(s), slope(t)).ravel() * 2 / size
            b = np.zeros((3, 18))
            b[0, 0::2], b[1, 1::2] = dx, dz
            b[2, 0::2], b[2, 1::2] = dz, dx
            area = ws * wt * size**2 / 4
            element += area * b.T @ elastic @ b
            samples.append((t, area * b.T @ initial))

    per_column = 2 * nz + 1
    offsets = np.array([p * per_column + q for p in range(3) for q in range(3)])
    nodes = (2 * column * per_column + 2 * row)[:, None] + offsets
    dofs = np.stack([2 * nodes, 2 * nodes + 1], axis=2).reshape(len(nodes), 18)
    total = 2 * (2 * nx + 1) * per_column
    values = scale[:, None, None] * element
    rows = np.repeat(dofs, 18, axis=1).ravel()
    columns = np.tile(dofs, (1, 18)).ravel()
    matrix = coo_matrix((values.ravel(), (rows, columns)), shape=(total, total)).tocsc()
    used = np.unique(nodes)
    used = used[(used // per_column > 0) & (used % per_column > 0)]
    free = np.sort(np.concatenate([2 * used, 2 * used + 1]))
    solver = splu(matrix[free][:, free].tocsc())

    in_film = row >= 6 * n
    x = np.arange(2 * nx + 1) * size / 2 - 8 * thickness
    middle = np.arange(2 * nx + 1) * per_column + 13 * n
    window = (x >= 3 * thickness) & (x <= 9 * thickness)
    results = []
    for stress in stress_functions:
        load = np.zeros(total)
        for t, vector in samples:
            z = (row[in_film] + (1 + t) / 2) * size - 6.5 * thickness
            np.add.at(load, dofs[in_film], -stress(z)[:, None] * vector)
        displacement = np.zeros(total)
        displacement[free] = solver.solve(load[free])
        u = displacement[2 * middle][window]
        v = displacement[2 * middle + 1][window]
        bend = np.polyfit(x[window], v, 2)
        results.append((np.polyfit(x[window], u, 1)[0], 2 * bend[0], bend[1]))
    return results


test_tension = 100.0
cases = [constant(test_tension), film_stress]
fem_free = anchored_film(cases, False, 4)
fem_held = anchored_film(cases, True, 4)
fem_coarse = anchored_film(cases, True, 2)
for result, modulus in ((fem_free, biaxial), (fem_held, youngs / (1 - poisson**2))):
    uniform, graded = result
    unit_strain = test_tension / modulus
    assert np.isclose(uniform[0], -unit_strain, rtol=1e-3)
    assert abs(uniform[1]) * thickness < 1e-3 * unit_strain
    assert uniform[2] > 0  # tensile mean stress tilts the root upward
    assert np.isclose(graded[0], -mean_stress / modulus, rtol=2e-3)
    assert np.isclose(graded[1], 12 * first_moment / (modulus * thickness**3),
                      rtol=2e-3)
# The stress singularity at the anchor corner slows convergence of the tilt.
assert abs(fem_coarse[0][2] / fem_held[0][2] - 1) < 0.05
depths = np.linspace(-half, half, 201)
assert film_stress(depths).max() < 0 < fem_free[1][1]


# Film still attached to its wafer, at a series of grown thicknesses.
# At each thickness the whole film relaxes at once from a flat wafer.
def wafer_curvature(grown):
    film = (wafer_thickness, wafer_thickness + grown,
            lambda z: film_stress(z - wafer_thickness - half), constant(biaxial))
    wafer = (0.0, wafer_thickness, constant(0.0), constant(wafer_biaxial))
    return free_plate([wafer, film])[1]


wafer_bow = wafer_curvature(thickness)
stoney = 6 * mean_stress * thickness / (wafer_biaxial * wafer_thickness**2)
# The thin-film wafer formula has errors of a few times film/wafer thickness.
assert abs(wafer_bow / stoney - 1) < 5 * thickness / wafer_thickness
assert wafer_bow < 0 < curvature
to_force = wafer_biaxial * wafer_thickness**2 / 6
grown, grown_weights = gauss(0.0, thickness)
record = np.array([wafer_curvature(t) for t in grown]) * to_force
record_moment = (thickness * wafer_bow * to_force / 2
                 - np.sum(record * grown_weights))
# Most of the excess arises because each curvature relaxes the whole film from a
# flat wafer, whereas in real growth each layer lands on an already bent wafer.
assert abs(record_moment / first_moment - 1) < 0.05


# Uniform stress does bend a film whose modulus rises steadily from face to face.
modulus_slope = 0.05


def graded_modulus(z):
    return biaxial * (1 + modulus_slope * z / half)


uniform_bend = free_plate([(-half, half, constant(mean_stress), graded_modulus)])[1]
uniform_formula = (-2 * modulus_slope * mean_stress
                   / (biaxial * thickness * (1 - modulus_slope**2 / 3)))
assert np.isclose(uniform_bend, uniform_formula, rtol=1e-8)

# Tip position and the residual stress after release.
tip_height = curvature * length**2 / 2
arc_height = quad(lambda s: np.sin(curvature * s), 0, length)[0]
assert np.isclose(arc_height, tip_height, rtol=1e-3)
foreshortening = length - np.sin(curvature * length) / curvature
arc_shortening = quad(lambda s: 1 - np.cos(curvature * s), 0, length)[0]
assert np.isclose(foreshortening, arc_shortening, rtol=1e-5)


def residual(z):
    return film_stress(z) - mean_stress - biaxial * curvature * z


z_nodes, z_weights = gauss(-half, half)
assert abs(np.sum(residual(z_nodes) * z_weights)) < 1e-8
assert abs(np.sum(residual(z_nodes) * z_nodes * z_weights)) < 1e-8

# Sizes of neglected effects, as changes of tip height.
tip_factor = length**2 / 2
mean_tilt = fem_held[0][2] * mean_stress / test_tension
total_tilt = fem_held[1][2]
root_width = poisson * curvature * width * (length - width / 2)
oxide_thickness, oxide_stress = 0.002, -300.0
oxide_biaxial = 70e3 / (1 - 0.17)
base_layer = (-half, half, film_stress, constant(biaxial))
oxide_layer = (half, half + oxide_thickness, constant(oxide_stress),
               constant(oxide_biaxial))
oxide_tip = (free_plate([base_layer, oxide_layer])[1] - curvature) * tip_factor
modulus_bend = free_plate([(-half, half, film_stress, graded_modulus)])[1]
modulus_tip = (modulus_bend - curvature) * tip_factor
expansion, temperature_difference = 2.6e-6, 1.0
thermal_bend = free_plate([(
    -half, half,
    lambda z: -biaxial * expansion * temperature_difference * z / thickness,
    constant(biaxial))])[1]
thermal_tip = thermal_bend * tip_factor
density = 2330.0
length_m, thickness_m, youngs_pa = length * 1e-6, thickness * 1e-6, youngs * 1e6
gravity_tip_m = -quad(
    lambda q: 6 * density * constants.g * (length_m * q)**3 * length_m
    / (youngs_pa * thickness_m**2), 0, 1)[0]
ev_per_cubic_angstrom = constants.e / constants.angstrom**3 / 1e6


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Young's modulus (rough)", youngs / 1e3, "GPa")
show("Poisson ratio (rough)", poisson, "")
show("Biaxial modulus", biaxial / 1e3, "GPa")
show("Film thickness", thickness, "um")
show("Cantilever length", length, "um")
show("Cantilever width", width, "um")
show("Bulk stress parameter", bulk_stress, "MPa")
show("Extra stress at lower interface", interface_extra, "MPa")
show("Decay length of extra stress", decay_length, "um")
show("Stress at bottom before release", film_stress(-half), "MPa")
show("Stress at top before release", film_stress(half), "MPa")
show("Mean stress", mean_stress, "MPa")
show("Mean stress, converted", mean_stress / ev_per_cubic_angstrom, "eV/A^3")
show("First moment of stress", first_moment, "MPa um^2")
show("Length strain on release", strain, "")
show("Length change", strain * length * 1e3, "nm")
show("Length change, converted", strain * length * 1e4, "A")
show("Curvature", curvature * 1e6, "1/m")
show("Radius of curvature", 1e-3 / curvature, "mm")
show("Tip height from curvature", tip_height * 1e3, "nm")
show("Tip height, converted", tip_height * 1e4, "A")
show("Shortening of projection by curl", foreshortening * 1e3, "nm")
show("Residual stress at bottom", residual(-half), "MPa")
show("Residual stress at top", residual(half), "MPa")
show("Finite-element curvature, free width", fem_free[1][1] * 1e6, "1/m")
show("Finite-element curvature, held width", fem_held[1][1] * 1e6, "1/m")
show("Uniform tension in anchor test", test_tension, "MPa")
show("Its stretch, free width", fem_free[0][0], "")
show("Its curvature, free width", fem_free[0][1] * 1e6, "1/m", 2)
show("Its root slope, held width", fem_held[0][2] * 1e6, "urad", 3)
show("Wafer thickness", wafer_thickness, "um")
show("Wafer biaxial modulus (rough)", wafer_biaxial / 1e3, "GPa")
show("Wafer curvature, layered plate", wafer_bow * 1e6, "1/m")
show("Wafer curvature, thin-film formula", stoney * 1e6, "1/m")
show("First moment from growth record", record_moment, "MPa um^2")
show("Support modulus (rough)", support_youngs / 1e3, "GPa")
show("Tip shift, root tilt by mean stress", mean_tilt * length * 1e3, "nm", 3)
show("Tip shift, root tilt by full profile", total_tilt * length * 1e3, "nm", 3)
show("Tip shift, width clamped at root (generous upper bound)", root_width * 1e3, "nm", 3)
show("Sag across width", curvature * width**2 / 8 * 1e3, "nm", 3)
show("One-sided oxide thickness (rough)", oxide_thickness * 1e3, "nm")
show("One-sided oxide stress (rough)", oxide_stress, "MPa")
show("Tip shift, one-sided oxide", oxide_tip * 1e3, "nm", 3)
show("Modulus excess at top, deficit at bottom", modulus_slope * 100, "%")
show("Tip shift, modulus gradient", modulus_tip * 1e3, "nm", 3)
show("Curvature from mean stress and modulus gradient", uniform_bend * 1e6, "1/m")
show("Thermal expansion (rough)", expansion * 1e6, "ppm/K")
show("Top minus bottom temperature", temperature_difference, "K")
show("Tip shift, temperature difference", thermal_tip * 1e3, "nm", 3)
show("Density (rough)", density, "kg/m^3")
show("Tip shift, gravity", gravity_tip_m * 1e9, "nm", 2)
print("ALL CHECKS PASSED")
```

Printed output:

```
Young's modulus (rough): 160 GPa
Poisson ratio (rough): 0.22
Biaxial modulus: 205.1 GPa
Film thickness: 2 um
Cantilever length: 200 um
Cantilever width: 20 um
Bulk stress parameter: -20 MPa
Extra stress at lower interface: -40 MPa
Decay length of extra stress: 0.3 um
Stress at bottom before release: -60 MPa
Stress at top before release: -20.05 MPa
Mean stress: -25.99 MPa
Mean stress, converted: -0.0001622 eV/A^3
First moment of stress: 8.42 MPa um^2
Length strain on release: 0.0001267
Length change: 25.34 nm
Length change, converted: 253.4 A
Curvature: 61.57 1/m
Radius of curvature: 16.24 mm
Tip height from curvature: 1231 nm
Tip height, converted: 1.231e+04 A
Shortening of projection by curl: 5.054 nm
Residual stress at bottom: -21.38 MPa
Residual stress at top: -6.688 MPa
Finite-element curvature, free width: 61.57 1/m
Finite-element curvature, held width: 75.11 1/m
Uniform tension in anchor test: 100 MPa
Its stretch, free width: -0.0004875
Its curvature, free width: -1.7e-08 1/m
Its root slope, held width: 903 urad
Wafer thickness: 525 um
Wafer biaxial modulus (rough): 180 GPa
Wafer curvature, layered plate: -0.006199 1/m
Wafer curvature, thin-film formula: -0.006287 1/m
First moment from growth record: 8.612 MPa um^2
Support modulus (rough): 70 GPa
Tip shift, root tilt by mean stress: -46.9 nm
Tip shift, root tilt by full profile: -24.2 nm
Tip shift, width clamped at root (generous upper bound): 51.5 nm
Sag across width: 3.08 nm
One-sided oxide thickness (rough): 2 nm
One-sided oxide stress (rough): -300 MPa
Tip shift, one-sided oxide: -86.1 nm
Modulus excess at top, deficit at bottom: 5 %
Tip shift, modulus gradient: 128 nm
Curvature from mean stress and modulus gradient: 6.341 1/m
Thermal expansion (rough): 2.6 ppm/K
Top minus bottom temperature: 1 K
Tip shift, temperature difference: -26 nm
Density (rough): 2330 kg/m^3
Tip shift, gravity: -0.086 nm
ALL CHECKS PASSED
```
